# Why blocking transitions can strengthen the Raman G band of graphene: verification in Python

```python
"""Why blocking transitions can strengthen the Raman G band of graphene.

Result under test: the G-band amplitude is a sum over vertical transitions of
gap E. The main pathways below and above the midpoint of the incoming (W1) and
outgoing (W2) resonances cancel; Pauli blocking of E < 2*E_F removes the lower
group and the intensity rises. An isotropic cone alone gives no amplitude.

Symbols: H = [[0, f], [f*, 0]], f = eps*exp(i*phi), E = 2*eps;
hoppings T*(1 - s*u.delta), s = phonon coordinate; light shifts k to k + A.
Energies in eV, bond length = 1, hbar = 1; amplitudes per spin and valley.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq

T = 3.0            # hopping
W1 = 1.6           # incoming photon
PHONON = 0.2       # phonon quantum
W2 = W1 - PHONON   # outgoing photon
GAMMA = 0.06       # damping of an electron-hole coherence
MID = 0.5 * (W1 + W2)
E_SPLIT = 4.0      # closed energy contours are used below this gap
X, Y = np.array([1.0, 0.0]), np.array([0.0, 1.0])
ANGLES = np.pi / 2 + 2 * np.pi * np.arange(3) / 3
BONDS = np.column_stack([np.cos(ANGLES), np.sin(ANGLES)])
K_POINT = np.array([4 * np.pi / (3 * np.sqrt(3)), 0.0])


def lattice_derivatives(k, e1, e2, u):
    """f and its derivatives with respect to A1, A2 and s."""
    phase = np.exp(1j * (k @ BONDS.T))
    a, b, c = 1j * BONDS @ e1, 1j * BONDS @ e2, -BONDS @ u
    factors = [np.ones(3), a, b, c, a * b, a * c, b * c, a * b * c]
    return [-T * (phase @ factor) for factor in factors]


def cone_derivatives(q, e1, e2, u):
    """The same list for an isotropic cone with constant phonon coupling."""
    v = 1.5 * T
    conj = lambda e: e[0] - 1j * e[1]
    return [v * np.conj(q), v * conj(e1), v * conj(e2), 1j * v * conj(u),
            0.0, 0.0, 0.0, 0.0]


def pathway(derivatives, z, y):
    """Third-order amplitude of one k: (gap modulation, contact, others).

    z: frequencies of light 1, light 2, phonon; y: damped copies of z."""
    f = derivatives[0]
    l1, l2, l3, l12, l13, l23, l123 = [d / f for d in derivatives[1:]]
    first = [l1, l2, l3]
    second = [l23 - l2 * l3, l13 - l1 * l3, l12 - l1 * l2]
    third = l123 - sum(a * b for a, b in zip(first, second)) - l1 * l2 * l3
    eps = np.abs(f)
    gap = 2 * eps
    contact = -eps * (np.real(third)
                      + sum(a.real * b.real for a, b in zip(first, second))
                      + l1.real * l2.real * l3.real)
    others = 0.0
    for m, (i, j) in enumerate([(1, 2), (0, 2), (0, 1)]):
        others = others - (2 * gap / (gap**2 - y[m]**2) * z[m]**2 / 4
                           * first[m].imag * second[m].imag)
        triple = (2 * eps * first[m].real * (-z[i] * z[j] / 4)
                  * first[i].imag * first[j].imag
                  * (1 / ((gap - y[i]) * (gap + y[j]))
                     + 1 / ((gap - y[j]) * (gap + y[i]))))
        if m == 2:
            main = triple
        else:
            others = others + triple
    return main, contact, others


def contour(gaps, theta):
    """Points around K with the given gap, and the weight k dk/dE/(2 pi)^2."""
    direction = np.stack([np.cos(theta), np.sin(theta)], axis=-1)
    projection = direction @ BONDS.T
    radius = gaps / (3 * T) * np.ones_like(theta)
    for _ in range(12):
        k = K_POINT + radius[..., None] * direction
        phase = np.exp(1j * (k @ BONDS.T))
        f = -T * phase.sum(axis=-1)
        slope = 2 * np.real(np.conj(f) * (-1j * T)
                            * (phase * projection).sum(axis=-1)) / np.abs(f)
        radius = radius - (2 * np.abs(f) - gaps) / slope
    k = K_POINT + radius[..., None] * direction
    return k, radius, radius / slope / (4 * np.pi**2)


N_THETA = 48
THETA = 2 * np.pi * (np.arange(N_THETA) + 0.5) / N_THETA
NODES_E, WEIGHTS_E = np.polynomial.legendre.leggauss(300)
NODES_R, WEIGHTS_R = np.polynomial.legendre.leggauss(40)
NODES_A, WEIGHTS_A = np.polynomial.legendre.leggauss(24)


def outer_region():
    """Rest of the triangle around K (half the Brillouin zone)."""
    offset = np.tile(NODES_A * np.pi / 3, 3)
    theta = offset + np.repeat(2 * np.pi * np.arange(3) / 3, len(NODES_A))
    edge = 0.5 * K_POINT[0] / np.cos(offset)
    start = contour(E_SPLIT, theta)[1]
    half = 0.5 * (edge - start)
    r = start + half * (NODES_R[:, None] + 1)
    k = K_POINT + np.stack([r * np.cos(theta), r * np.sin(theta)], axis=-1)
    weight = (r * half * WEIGHTS_R[:, None]
              * np.tile(WEIGHTS_A * np.pi / 3, 3) / (4 * np.pi**2))
    return k, weight


OUTER_K, OUTER_WEIGHT = outer_region()


def raman(cut, w_in=W1, phonon=PHONON, e1=X, e2=X, u=Y):
    """Sum over all transitions with gap above cut = 2*E_F."""
    z = np.array([w_in, -(w_in - phonon), -phonon])
    y = z + 1j * GAMMA * np.array([1, -1, 1])
    half = 0.5 * (E_SPLIT - cut)
    gaps = (cut + half * (NODES_E + 1))[:, None]
    k, _, weight = contour(gaps, np.tile(THETA, (len(NODES_E), 1)))
    weight = weight * half * WEIGHTS_E[:, None] * 2 * np.pi / N_THETA
    inner = pathway(lattice_derivatives(k, e1, e2, u), z, y)
    outer = pathway(lattice_derivatives(OUTER_K, e1, e2, u), z, y)
    return np.array([np.sum(weight * a) + np.sum(OUTER_WEIGHT * b)
                     for a, b in zip(inner, outer)])


def density(gap):
    """Contour density of eps_s*phi_x^2, and contour mean of phi_x."""
    k, _, weight = contour(gap, THETA)
    d = lattice_derivatives(k, X, X, Y)
    phi_x = (d[1] / d[0]).imag
    weight = weight * 2 * np.pi / N_THETA
    value = np.sum(weight * np.abs(d[0]) * (d[3] / d[0]).real * phi_x**2)
    return value, np.sum(weight * phi_x) / np.sum(weight * np.abs(phi_x))


def quasi_energy_derivative(k, e1, e2, u, base, step=0.005, slices=4096):
    """Mixed third derivative of the Floquet quasi-energy, by propagation."""
    period = 2 * np.pi / base
    dt = period / slices
    time = (np.arange(slices) + 0.5) * dt
    eps0 = abs(lattice_derivatives(k, e1, e2, u)[0])
    total = 0.0
    for signs in np.ndindex(2, 2, 2):
        s1, s2, s3 = 1 - 2 * np.array(signs)
        shifted = (k + step * s1 * np.cos(3 * base * time)[:, None] * e1
                   + step * s2 * np.cos(2 * base * time)[:, None] * e2)
        hop = T * (1 - step * s3 * np.cos(base * time)[:, None] * (BONDS @ u))
        f = -np.sum(hop * np.exp(1j * (shifted @ BONDS.T)), axis=1)
        size = np.abs(f)
        matrices = np.zeros((slices, 2, 2), complex)
        matrices[:, 0, 0] = matrices[:, 1, 1] = np.cos(size * dt)
        matrices[:, 0, 1] = -1j * np.sin(size * dt) * f / size
        matrices[:, 1, 0] = -1j * np.sin(size * dt) * np.conj(f) / size
        while len(matrices) > 1:
            matrices = matrices[1::2] @ matrices[0::2]
        phases = np.angle(np.linalg.eigvals(matrices[0])
                          * np.exp(-1j * eps0 * period))
        shift = -phases[np.argmin(np.abs(phases))] / period
        total += s1 * s2 * s3 * shift
    return total / (8 * step**3)


# One k point: derived amplitude against propagation of the original H.
k_test = np.array([1.9, 0.35])
e_tilted = np.array([0.6, 0.8])
eps_test = abs(lattice_derivatives(k_test, X, e_tilted, Y)[0])
base = 2 * eps_test / 6.4
z_test = base * np.array([3.0, -2.0, -1.0])
formula = sum(pathway(lattice_derivatives(k_test, X, e_tilted, Y),
                      z_test, z_test)) / 4
propagated = quasi_energy_derivative(k_test, X, e_tilted, Y, base)
# tolerance: finite field step, error of second order in the step
assert abs(formula - propagated) < 5e-3 * abs(propagated)

# Isotropic cone: every term averages to zero over the angle.
z_run = np.array([W1, -W2, -PHONON])
y_run = z_run + 1j * GAMMA * np.array([1, -1, 1])
q_circle = MID / (3 * T) * np.exp(1j * THETA)
cone_ratio = 0.0
for e1, e2 in [(X, X), (Y, Y), (X, Y)]:
    cone = sum(pathway(cone_derivatives(q_circle, e1, e2, Y), z_run, y_run))
    cone_ratio = max(cone_ratio, abs(cone.mean()) / np.abs(cone).mean())
assert cone_ratio < 1e-10

# Warped cone: flat density; the field-displacement term drops out.
N_FLAT = -3 / (32 * np.pi)
n_low, vector_mean = density(0.1)
n_mid, vector_mean_mid = density(MID)
assert abs(n_low / N_FLAT - 1) < 0.01
assert max(abs(vector_mean), abs(vector_mean_mid)) < 1e-9

# Undoped and half-blocked sums.
undoped = raman(0.0)
half_blocked = raman(MID)
assert abs(undoped[1]) < 1e-5     # integral of a total derivative
upper = half_blocked[0]
lower = undoped[0] - upper
assert abs(upper + lower) < 0.15 * abs(upper)


def flat_sum(cut, n):
    logs = (np.log(cut - W2 - 1j * GAMMA) - np.log(cut - W1 - 1j * GAMMA)
            + np.log(cut + W1 + 1j * GAMMA) - np.log(cut + W2 + 1j * GAMMA))
    return W1 * W2 * n / (2 * PHONON) * logs


flat_mid = flat_sum(MID, n_mid)
# tolerance: the lattice density is only approximately flat
assert abs(upper - flat_mid) < 0.15 * abs(flat_mid)

# Undoped limit for a slow phonon and a low photon energy.
w_low = 0.6
slow = raman(0.0, w_in=w_low, phonon=0.0).sum()
slow_formula = -1j * w_low**2 / (8 * (w_low + 1j * GAMMA))
# tolerance: lattice corrections beyond leading warping
assert abs(slow.imag / slow_formula.imag - 1) < 0.1

# Form of the E2g Raman tensor.
xx = half_blocked.sum()
yy = raman(MID, e1=Y, e2=Y).sum()
xy = raman(MID, e1=X, e2=Y).sum()
assert abs(xx + yy) < 1e-6 * abs(xx) and abs(xy) < 1e-6 * abs(xx)

# One or two maxima of the resonant logarithm.
ratio = brentq(lambda x: 2 * np.arctan(x) - x, 1.0, 3.0)
gamma_critical = PHONON / (2 * ratio)


def resonant_curvature(gamma):
    a, h = PHONON / 2, 1e-3
    value = lambda s: abs(np.log(s + a - 1j * gamma)
                          - np.log(s - a - 1j * gamma))**2
    return (value(h) - 2 * value(0.0) + value(-h)) / h**2


assert resonant_curvature(1.05 * gamma_critical) < 0
assert resonant_curvature(0.95 * gamma_critical) > 0

# Intensity against doping.
reference = abs(undoped.sum())**2
cuts = np.arange(1.20, 1.9001, 0.01)
scan = np.array([abs(raman(c).sum())**2 for c in cuts]) / reference
best = int(np.argmax(scan))
peak_cut, peak_gain = cuts[best], scan[best]
assert peak_gain > 2
assert W2 < peak_cut < W1 + GAMMA
assert abs(raman(2.6).sum())**2 / reference < 0.5 * peak_gain


def show(value):
    return f"{value.real:+.4f} {value.imag:+.4f}i"


rydberg = physical_constants["Rydberg constant times hc in eV"][0]
print(f"hopping {T:.2f} eV, damping {GAMMA:.3f} eV")
print(f"photon in {W1:.2f} eV, out {W2:.2f} eV, phonon {PHONON:.2f} eV")
print(f"midpoint of the resonances: {MID:.2f} eV")
print(f"one-k amplitude, formula:    {formula:.6f} eV")
print(f"one-k amplitude, propagated: {propagated:.6f} eV")
print(f"isotropic cone, |mean|/mean||: {cone_ratio:.1e}")
print(f"density N, warped-cone formula: {N_FLAT:.5f}")
print(f"density N, lattice at 0.10 eV:  {n_low:.5f}")
print(f"density N, lattice at midpoint: {n_mid:.5f}")
print("main amplitude by range of transition energy (eV):")
edges = [0.0, W2, MID, W1]
tails = [raman(c)[0] for c in edges] + [0.0]
for i, name in enumerate(["0 to W2", "W2 to midpoint",
                          "midpoint to W1", "above W1"]):
    print(f"  {name:15s} {show(tails[i] - tails[i + 1])}")
print(f"main, all below midpoint: {show(lower)} eV")
print(f"main, all above midpoint: {show(upper)} eV")
print(f"flat-density formula:     {show(flat_mid)} eV")
print(f"main, undoped total:      {show(undoped[0])} eV")
print(f"other terms, undoped:     {show(undoped[1] + undoped[2])} eV")
print(f"slow phonon, photon {w_low:.1f} eV, lattice: {show(slow)} eV")
print(f"slow phonon, formula:             {show(slow_formula)} eV")
print(f"tensor at midpoint xx: {show(xx)} eV")
print(f"tensor at midpoint yy: {show(yy)} eV")
print(f"tensor at midpoint |xy|/|xx|: {abs(xy) / abs(xx):.1e}")
print(f"damping below which the log splits: {gamma_critical:.4f} eV")
print("E_F (eV) | main (eV) | full (eV) | intensity/undoped")
for fermi in [0.0, 0.4, 0.6, 0.7, 0.75, 0.8, 0.85, 0.9, 1.0, 1.3]:
    parts = raman(2 * fermi)
    gain = abs(parts.sum())**2 / reference
    print(f"  {fermi:.2f} | {show(parts[0])} | {show(parts.sum())}"
          f" | {gain:.3f}")
print(f"maximum: 2*E_F = {peak_cut:.2f} eV, E_F = {peak_cut / 2:.3f} eV")
print(f"maximum: E_F = {peak_cut / 2 / rydberg:.4f} Ry")
print(f"maximum intensity/undoped: {peak_gain:.2f}")
print("no test failed")
```

Running it gives:

```
hopping 3.00 eV, damping 0.060 eV
photon in 1.60 eV, out 1.40 eV, phonon 0.20 eV
midpoint of the resonances: 1.50 eV
one-k amplitude, formula:    -3.208122 eV
one-k amplitude, propagated: -3.216062 eV
isotropic cone, |mean|/mean||: 2.0e-16
density N, warped-cone formula: -0.02984
density N, lattice at 0.10 eV:  -0.02985
density N, lattice at midpoint: -0.03071
main amplitude by range of transition energy (eV):
  0 to W2         -0.2000 +0.2183i
  W2 to midpoint  +0.2137 +0.1340i
  midpoint to W1  +0.2145 -0.1347i
  above W1        -0.2281 -0.2218i
main, all below midpoint: +0.0137 +0.3523i eV
main, all above midpoint: -0.0137 -0.3565i eV
flat-density formula:     -0.0115 -0.3541i eV
main, undoped total:      +0.0000 -0.0042i eV
other terms, undoped:     -0.0026 -0.1971i eV
slow phonon, photon 0.6 eV, lattice: -0.0073 -0.0748i eV
slow phonon, formula:             -0.0074 -0.0743i eV
tensor at midpoint xx: -0.1656 -0.4487i eV
tensor at midpoint yy: +0.1656 +0.4487i eV
tensor at midpoint |xy|/|xx|: 2.0e-15
damping below which the log splits: 0.0429 eV
E_F (eV) | main (eV) | full (eV) | intensity/undoped
  0.00 | +0.0000 -0.0042i | -0.0026 -0.2013i | 1.000
  0.40 | +0.0333 -0.0080i | -0.0188 -0.1932i | 0.930
  0.60 | +0.0992 -0.0281i | -0.0027 -0.2028i | 1.015
  0.70 | +0.2000 -0.2225i | +0.0444 -0.3528i | 3.119
  0.75 | -0.0137 -0.3565i | -0.1656 -0.4487i | 5.644
  0.80 | -0.2281 -0.2218i | -0.3813 -0.2739i | 5.439
  0.85 | -0.1788 -0.0599i | -0.2972 -0.0776i | 2.328
  0.90 | -0.1258 -0.0251i | -0.2157 -0.0343i | 1.177
  1.00 | -0.0794 -0.0088i | -0.1333 -0.0130i | 0.443
  1.30 | -0.0390 -0.0018i | -0.0328 -0.0031i | 0.027
maximum: 2*E_F = 1.55 eV, E_F = 0.775 eV
maximum: E_F = 0.0570 Ry
maximum intensity/undoped: 6.12
no test failed
```
